# Neutral fraction of negative-U hydrogen at its (+/−) transition level: a numerical check

```python
# Result under test: neutral fraction of isolated negative-U hydrogen when the
# Fermi level is at the (+/-) transition:
#     f0 = 1 / (1 + exp(-U / (2 kT)))
# U = E(+) + E(-) - 2 E(0), relaxed energies in eV; T in K; kT in eV.
# H+ and H- are singlets, H0 is a spin doublet. "offset" is the Fermi level
# minus the (+/-) level in eV. The independent model is one orbital with two
# spins, repulsion between its electrons, and a classical lattice coordinate.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

K_EV = const.k / const.e
U = -1.0
T = 600.0
kT = K_EV * T


def neutral_formula(u, thermal, offset=0.0):
    x = np.exp(u / (2 * thermal))
    return x / (np.cosh(offset / thermal) + x)


# Microscopic model: all energies in eV, lattice coordinate dimensionless
orbital, repulsion, stiffness, coupling = -0.7, 1.0, 2.0, 2.0
coordinate = np.linspace(-8, 8, 4001)


def model_energy(up, down):
    n = up + down
    return (orbital * n + repulsion * up * down
            + 0.5 * stiffness * coordinate**2
            - coupling * coordinate * (n - 1))


relaxed = [model_energy(0, 0).min(), model_energy(1, 0).min(),
           model_energy(1, 1).min()]
model_U = relaxed[0] + relaxed[2] - 2 * relaxed[1]
model_level = (relaxed[2] - relaxed[0]) / 2
assert abs(model_U - U) < 1e-9


def microstate_fractions(temperature, offset=0.0):
    """Fractions of H+, H0, H- from a sum over spins and lattice positions."""
    thermal = K_EV * temperature
    weights = np.zeros(3)
    for up in (0, 1):
        for down in (0, 1):
            n = up + down
            energy = model_energy(up, down) - n * (model_level + offset)
            energy = energy - (relaxed[0])
            weights[n] += np.exp(-energy / thermal).sum()
    return weights / weights.sum()


f0 = neutral_formula(U, kT)
plus, neutral, minus = microstate_fractions(T)
assert abs(neutral / f0 - 1) < 1e-8
assert abs(plus - minus) < 1e-10

# Fermi-level dependence, its maximum, and the mass-action ratio
offsets = np.linspace(-0.5, 0.5, 101)
scan = np.array([microstate_fractions(T, d) for d in offsets])
assert np.allclose(scan[:, 1], neutral_formula(U, kT, offsets), rtol=1e-7)
assert np.argmax(scan[:, 1]) == 50
mass_action = scan[:, 1]**2 / (scan[:, 0] * scan[:, 2])
assert np.allclose(mass_action, 4 * np.exp(U / kT), rtol=1e-6)

# Temperature slope: half of |U|, not all of it
T_low, T_high = 595.0, 605.0
slope = (np.log(microstate_fractions(T_high)[1])
         - np.log(microstate_fractions(T_low)[1])) \
    / (1 / (K_EV * T_high) - 1 / (K_EV * T_low))
assert abs(slope / (-abs(U) / 2 * (1 - f0)) - 1) < 1e-4

# Canonical count: fixed electron number, no Fermi level anywhere
sites = 1_000_000
neutral_count = np.arange(0, 601, 2)
pairs = (sites - neutral_count) / 2
log_weight = (-2 * gammaln(pairs + 1) - gammaln(neutral_count + 1)
              + neutral_count * np.log(2) - pairs * U / kT)
weight = np.exp(log_weight - log_weight.max())
canonical = (weight * neutral_count).sum() / weight.sum() / sites
assert abs(canonical / f0 - 1) < 1e-3

# Charge balance in a film; rough typical values for amorphous hafnium oxide
gap, depth = 5.8, 2.0            # eV; depth of (+/-) below conduction band
hydrogen = 1e20                  # cm^-3
permittivity = 20.0
band_density = 2 * (2 * np.pi * const.m_e * const.k * T
                    / const.h**2)**1.5 * 1e-6   # free-electron mass assumed


def net_charge(offset, donors):
    p, _, m = microstate_fractions(T, offset)
    electrons = band_density * np.exp(-(depth - offset) / kT)
    holes = band_density * np.exp(-(gap - depth + offset) / kT)
    return (hydrogen * (p - m) + donors + holes - electrons) / hydrogen


pinned = brentq(net_charge, -0.5, 0.5, args=(0.0,), xtol=1e-13)
assert abs(pinned) < 1e-7
donor_ratio = 0.1
shifted = brentq(net_charge, -0.5, 0.5, args=(donor_ratio * hydrogen,),
                 xtol=1e-13)
donor_factor = microstate_fractions(T, shifted)[1] / f0
assert abs(np.tanh(shifted / kT) - donor_ratio) < 1e-4
assert abs(donor_factor - np.sqrt(1 - donor_ratio**2)) < 1e-4
electron_density = band_density * np.exp(-depth / kT)

# Site disorder, hydrogen spread evenly over sites with Gaussian energies
spread = 0.1                     # eV, rough illustrative standard deviation
z = np.linspace(-9, 9, 18001)
gauss = np.exp(-z**2 / 2)
gauss /= gauss.sum()
energy_disorder = (gauss * neutral_formula(U + 2 * spread * z, kT)).sum() / f0
level_disorder = (gauss * neutral_formula(U, kT, spread * z)).sum() / f0
assert abs(energy_disorder / np.exp(spread**2 / (2 * kT**2)) - 1) < 0.03
assert level_disorder < 1


# Unequal weights at the Fermi level that makes the ion populations equal
def balanced_neutral(w_plus, w_neutral, w_minus):
    return w_neutral / (w_neutral + 2 * np.sqrt(w_plus * w_minus))


def vibration_weight(wavenumbers):
    quanta = const.h * const.c * 100 * np.array(wavenumbers) / const.e
    return np.prod(1 / (2 * np.sinh(quanta / (2 * kT))))


quantum = const.h * const.c * 100 * 800 / const.e
level_sum = np.exp(-(np.arange(200) + 0.5) * quantum / kT).sum()
assert abs(level_sum / vibration_weight([800]) - 1) < 1e-10

modes_plus, modes_neutral, modes_minus = \
    [3300, 900, 700], [800, 800, 800], [1000, 1000, 1000]
v_plus, v_neutral, v_minus = map(
    vibration_weight, (modes_plus, modes_neutral, modes_minus))
w_neutral = 2 * np.exp(U / (2 * kT))
vibrating = balanced_neutral(v_plus, v_neutral * w_neutral, v_minus)
balance = brentq(lambda d: v_plus * np.exp(-d / kT)
                 - v_minus * np.exp(d / kT), -1, 1, xtol=1e-13)
direct = np.array([v_plus * np.exp(-balance / kT), v_neutral * w_neutral,
                   v_minus * np.exp(balance / kT)])
assert abs(direct[1] / direct.sum() / vibrating - 1) < 1e-8
orientations = 4
orientation_factor = balanced_neutral(orientations, w_neutral, 1) / f0

# Coulomb attraction at the mean spacing of the hydrogen ions
spacing = (hydrogen * 1e6)**(-1 / 3)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity * spacing)
coulomb_factor = neutral_formula(U - 2 * coulomb, kT) / f0

no_spin = np.exp(U / (2 * kT)) / (2 + np.exp(U / (2 * kT)))
full_U = 2 * np.exp(U / kT) / (2 + 2 * np.exp(U / kT))

print(f"U: {U:.1f} eV")
print(f"temperature: {T:.0f} K")
print(f"kT: {kT:.5f} eV")
print(f"neutral energy above each ion: {-U / 2:.2f} eV")
print(f"|U|/(2kT): {-U / (2 * kT):.4f}")
print(f"exp(U/2kT): {np.exp(U / (2 * kT)):.4e}")
print(f"neutral weight with spin, ion = 1: {w_neutral:.4e}")
print(f"neutral fraction, formula: {f0:.4e}")
print(f"neutral fraction, microstate sum: {neutral:.4e}")
print(f"neutral fraction, canonical count: {canonical:.4e}")
print(f"neutral fraction: {f0 * 1e6:.1f} ppm")
print(f"H+ fraction: {plus:.6f}")
print(f"H- fraction: {minus:.6f}")
print(f"mass-action ratio 4exp(U/kT): {4 * np.exp(U / kT):.4e}")
print(f"slope of ln f0 against 1/kT: {slope:.4f} eV")
print(f"mistake, spin factor omitted: {no_spin:.4e}")
print(f"mistake, full |U| used: {full_U:.4e}")
print(f"equilibrium neutral fraction at 300 K: "
      f"{neutral_formula(U, K_EV * 300):.3e}")
print(f"model electronic repulsion: {repulsion:.1f} eV")
print(f"model U after relaxation: {model_U:.1f} eV")
print(f"rough gap: {gap:.1f} eV")
print(f"rough level depth below conduction band: {depth:.1f} eV")
print(f"rough hydrogen density: {hydrogen:.1e} cm^-3")
print(f"neutral hydrogen density: {f0 * hydrogen:.2e} cm^-3")
print(f"band electron density at this level: {electron_density:.1e} cm^-3")
print(f"net fixed donors / hydrogen: {donor_ratio:.2f}")
print(f"Fermi shift from these donors: {shifted * 1000:.2f} meV")
print(f"factor on f0 from these donors: {donor_factor:.4f}")
print(f"factor if U is -0.9 eV: {neutral_formula(-0.9, kT) / f0:.2f}")
print(f"factor if U is -1.1 eV: {neutral_formula(-1.1, kT) / f0:.2f}")
print(f"site energy spread: {spread:.2f} eV")
print(f"factor, spread of neutral energy: {energy_disorder:.2f}")
print(f"factor, spread of (+/-) level: {level_disorder:.2f}")
print(f"rough H+ wavenumbers: {modes_plus} cm^-1")
print(f"rough H0 wavenumbers: {modes_neutral} cm^-1")
print(f"rough H- wavenumbers: {modes_minus} cm^-1")
print(f"factor from vibrations: {vibrating / f0:.2f}")
print(f"vibrational shift of balance level: {balance:.3f} eV")
print(f"O-H orientations assumed: {orientations}")
print(f"factor from orientations: {orientation_factor:.2f}")
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"mean hydrogen spacing: {spacing * 1e9:.2f} nm")
print(f"Coulomb energy at that spacing: {coulomb:.3f} eV")
print(f"factor if each ion is lowered by it: {coulomb_factor:.2f}")
print("finished without a failed check")
```

Running it gives:

```
U: -1.0 eV
temperature: 600 K
kT: 0.05170 eV
neutral energy above each ion: 0.50 eV
|U|/(2kT): 9.6704
exp(U/2kT): 6.3123e-05
neutral weight with spin, ion = 1: 1.2625e-04
neutral fraction, formula: 6.3119e-05
neutral fraction, microstate sum: 6.3119e-05
neutral fraction, canonical count: 6.3119e-05
neutral fraction: 63.1 ppm
H+ fraction: 0.499968
H- fraction: 0.499968
mass-action ratio 4exp(U/kT): 1.5938e-08
slope of ln f0 against 1/kT: -0.5000 eV
mistake, spin factor omitted: 3.1560e-05
mistake, full |U| used: 3.9845e-09
equilibrium neutral fraction at 300 K: 3.984e-09
model electronic repulsion: 1.0 eV
model U after relaxation: -1.0 eV
rough gap: 5.8 eV
rough level depth below conduction band: 2.0 eV
rough hydrogen density: 1.0e+20 cm^-3
neutral hydrogen density: 6.31e+15 cm^-3
band electron density at this level: 1.1e+03 cm^-3
net fixed donors / hydrogen: 0.10
Fermi shift from these donors: 5.19 meV
factor on f0 from these donors: 0.9950
factor if U is -0.9 eV: 2.63
factor if U is -1.1 eV: 0.38
site energy spread: 0.10 eV
factor, spread of neutral energy: 6.40
factor, spread of (+/-) level: 0.52
rough H+ wavenumbers: [3300, 900, 700] cm^-1
rough H0 wavenumbers: [800, 800, 800] cm^-1
rough H- wavenumbers: [1000, 1000, 1000] cm^-1
factor from vibrations: 7.59
vibrational shift of balance level: -0.058 eV
O-H orientations assumed: 4
factor from orientations: 0.50
rough relative permittivity: 20
mean hydrogen spacing: 2.15 nm
Coulomb energy at that spacing: 0.033 eV
factor if each ion is lowered by it: 0.52
finished without a failed check
```
